# Ion current share and electron multiplication in a self-sustained glow: test program

```python
# Result under test: in a steady planar discharge where each ion hitting the
# cathode releases gamma electrons and no ions enter at the anode-side boundary,
#   ion share of cathode current = 1/(1+gamma)          (10/11 for gamma = 0.1)
#   electron multiplication M    = (1+gamma)/gamma      (11 for gamma = 0.1)
# Symbols: x distance from cathode (cm), d layer thickness (cm), p pressure (Torr),
# V voltage across the layer (V), field E = (2V/d)(1-x/d) (V/cm),
# alpha = A p exp(-B p/E) ionizations per cm of electron drift.
# Example: cathode fall of a low-current argon glow, illustrative parameters.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expn

gamma = 0.1
A, B = 12.0, 180.0            # 1/(cm Torr), V/(cm Torr)
p, d = 1.0, 0.5               # Torr, cm
area, current = 10.0, 0.11    # cm2, mA

ion_share = 1 / (1 + gamma)
M_formula = (1 + gamma) / gamma


def field(x, V):
    return np.maximum(2 * V / d * (1 - x / d), 1e-9)


def alpha(x, V):
    return A * p * np.exp(-B * p / field(x, V))


def growth(x, V):
    """Electron current at x per emitted electron, from the closed form."""
    z = B * p * d / (2 * V)
    u = max(1 - x / d, 1e-12)
    return np.exp(A * p * d * (expn(2, z) - u * expn(2, z / u)))


V_fall = brentq(lambda V: growth(d, V) - M_formula, 60, 300)


# Independent road 1: shooting on the separate continuity equations.
# Currents are per emitted electron; the cathode ion current is set by emission.
def integrate_layer(V, recomb):
    def rhs(x, y):
        electrons, ions, made = y
        ionization = alpha(x, V) * electrons
        net = ionization - recomb * electrons * ions
        return [net, -net, ionization]
    sol = solve_ivp(rhs, (0, d), [1.0, 1 / gamma, 0.0], rtol=1e-9, atol=1e-10)
    assert sol.success
    return sol.y[:, -1]


def shoot(recomb=0.0, influx_share=0.0):
    def mismatch(V):
        electrons, ions, made = integrate_layer(V, recomb)
        return ions - influx_share * (electrons + ions)
    V = brentq(mismatch, 80, 200, xtol=1e-8)
    return V, integrate_layer(V, recomb)


V_shot, plain = shoot()
V_rec, with_rec = shoot(recomb=0.05)
V_in, with_influx = shoot(influx_share=0.2)
assert abs(plain[0] - M_formula) < 1e-5
assert abs(V_shot / V_fall - 1) < 1e-5
assert abs(with_rec[0] - M_formula) < 1e-5
assert with_rec[2] > 1 / gamma + 0.1 and V_rec > V_fall
assert abs(with_influx[0] - M_formula * (1 - 0.2)) < 1e-5


# Independent road 2: time march. Ions drift one cell per step to the cathode;
# each arrival launches avalanches (electron transit is taken as instantaneous).
# The uniform start sets off an oscillation, so currents are compared only after
# settle_step, more than seven full ion transits later.
settle_step, last_step = 3000, 8000


def march(V, cells=400):
    h = d / cells
    mid = (np.arange(cells) + 0.5) * h
    electrons = np.exp(np.concatenate(([0.0], np.cumsum(alpha(mid, V) * h))))
    births = np.diff(electrons)
    ions = np.ones(cells)
    arrivals = np.empty(last_step + 1)
    anode = np.empty(last_step + 1)
    for k in range(last_step + 1):
        arrivals[k] = ions[0]
        emitted = gamma * ions[0]
        anode[k] = emitted * electrons[-1]
        ions[:-1] = ions[1:].copy()
        ions[-1] = 0.0
        ions += emitted * births
    return arrivals, anode


def late_ratio(arrivals):
    return arrivals[last_step] / arrivals[settle_step]


arrivals, anode = march(V_fall)
steady_ratio = late_ratio(arrivals)
measured_share = arrivals[-1] / anode[-1]
startup_ratio = arrivals[1000] / arrivals[-1]
grow_ratio = late_ratio(march(1.03 * V_fall)[0])
decay_ratio = late_ratio(march(0.97 * V_fall)[0])
assert abs(steady_ratio - 1) < 1e-4      # small drift from finite cells
assert abs(measured_share - ion_share) < 1e-4
assert grow_ratio > 2 and decay_ratio < 0.5


# Sizes of neglected effects
# The glow-ion estimate charges pairs made in the layer pair_energy as well, but
# alpha implies more than 40 eV for each of them. At 40.8 eV per layer pair the
# voltage would be about 109 V and M about 9.9, so the effect is overstated here.
pair_energy = 26.0            # eV per ion pair in argon, rough
return_share = 0.5            # assumed share of glow ions that return
ionization_energy = 15.8      # eV, argon, rough


def energy_gain(V):
    return quad(lambda x: growth(x, V) * field(x, V), 0, d)[0]


def returned_ions(V):
    pairs_left = energy_gain(V) / pair_energy - (growth(d, V) - 1)
    return return_share * pairs_left


V_glow = brentq(lambda V: growth(d, V) - 1 + returned_ions(V) - 1 / gamma,
                60, V_fall)
assert returned_ions(V_glow) > 0
M_glow = growth(d, V_glow)

E_cathode = 2 * V_fall / d
start_length = brentq(lambda x: quad(field, 0, x, args=(V_fall,))[0]
                      - ionization_energy, 0, d)
x_low = d * (1 - 100 * p / E_cathode)
low_share = (M_formula - growth(x_low, V_fall)) / (M_formula - 1)

exchange_length = 3e-5        # m, assumed ion stopping length at 1 Torr; the charge-exchange
                              # path in argon is about twice this, which would raise
                              # j_space to about 19 uA/cm2
ion_mass = 39.95 * const.atomic_mass
E_si, d_si = 100 * E_cathode, d / 100
ion_speed = np.sqrt(2 * const.e * E_si * exchange_length / (np.pi * ion_mass))
j_space = const.epsilon_0 * E_si / d_si * ion_speed * (1 + gamma) * 100  # uA/cm2
j_chosen = 1000 * current / area
assert 0.5 < j_space / j_chosen < 2

conductivity = 0.018          # W/(m K), argon, rough
heating = j_chosen * 1e-2 * V_fall * d_si / conductivity

x_equal = brentq(lambda x: growth(x, V_fall) - M_formula / 2, 0, d)

print(f"emission coefficient gamma: {gamma}")
print(f"ion share of cathode current, formula: {ion_share:.5f}")
print(f"ion share, time march: {measured_share:.5f}")
print(f"multiplication, formula: {M_formula:.4f}")
print(f"multiplication, shooting: {plain[0]:.4f}")
print(f"ln(multiplication): {np.log(M_formula):.4f}")
print(f"pressure: {p} Torr; thickness: {d} cm")
print(f"A: {A} /(cm Torr); B: {B} V/(cm Torr)")
print(f"area: {area} cm2; total current: {current} mA")
print(f"ion current at cathode: {current*ion_share:.4f} mA")
print(f"electron current at cathode: {current*(1-ion_share):.4f} mA")
print(f"ion arrivals: {current*1e-3*ion_share/const.e:.3e} per s")
print(f"cathode-fall voltage, formula: {V_fall:.2f} V")
print(f"cathode-fall voltage, shooting: {V_shot:.2f} V")
print(f"B p d/(2V): {B*p*d/(2*V_fall):.4f}")
print(f"field at cathode: {E_cathode:.1f} V/cm")
for x in np.linspace(0, d, 6):
    share = growth(x, V_fall) / M_formula
    print(f"x = {x:.1f} cm: electron share {share:.3f}, ion {1-share:.3f}")
print(f"equal electron and ion currents at: {x_equal:.3f} cm")
print(f"time march, step 1000/last current at V: {startup_ratio:.5f}")
print(f"late/early current at V: {steady_ratio:.5f}")
print(f"late/early current at 1.03 V: {grow_ratio:.2f}")
print(f"late/early current at 0.97 V: {decay_ratio:.3f}")
print("recombination test coefficient: 0.05 /cm per unit ion current")
print(f"  net multiplication: {with_rec[0]:.4f}")
print(f"  ionizations per emitted electron: {with_rec[2]:.3f}")
print(f"  voltage: {V_rec:.2f} V")
print(f"ion influx share 0.2: multiplication {with_influx[0]:.4f}")
print(f"  voltage: {V_in:.2f} V")
for g in (0.05, 0.2):
    print(f"gamma {g}: ion share {1/(1+g):.4f}, M {(1+g)/g:.1f}")
print(f"energy gain per emitted electron: {energy_gain(V_fall):.0f} eV")
print(f"energy per ion pair (rough): {pair_energy} eV")
print(f"assumed returning share of glow ions: {return_share}")
print(f"with glow ions, layer ionization cost set low: voltage {V_glow:.1f} V, M {M_glow:.2f}")
print(f"  ions entering per emitted electron: {returned_ions(V_glow):.2f}")
print(f"  influx share of current: {returned_ions(V_glow)/M_formula:.3f}")
print(f"ionization energy (rough): {ionization_energy} eV")
print(f"distance to gain it: {start_length:.4f} cm")
print(f"ions made where E/p < 100 V/(cm Torr): {100*low_share:.1f} %")
print(f"ion stopping length (assumed): {exchange_length*100:.4f} cm")
print(f"ion speed at cathode: {ion_speed:.0f} m/s")
print(f"chosen current density: {j_chosen:.1f} uA/cm2")
print(f"space-charge estimate: {j_space:.1f} uA/cm2")
print(f"gas conductivity (rough): {conductivity} W/(m K)")
print(f"gas heating, upper estimate: {heating:.1f} K")
print("success")
```

It prints:

```
emission coefficient gamma: 0.1
ion share of cathode current, formula: 0.90909
ion share, time march: 0.90909
multiplication, formula: 11.0000
multiplication, shooting: 11.0000
ln(multiplication): 2.3979
pressure: 1.0 Torr; thickness: 0.5 cm
A: 12.0 /(cm Torr); B: 180.0 V/(cm Torr)
area: 10.0 cm2; total current: 0.11 mA
ion current at cathode: 0.1000 mA
electron current at cathode: 0.0100 mA
ion arrivals: 6.242e+14 per s
cathode-fall voltage, formula: 116.70 V
cathode-fall voltage, shooting: 116.70 V
B p d/(2V): 0.3856
field at cathode: 466.8 V/cm
x = 0.0 cm: electron share 0.091, ion 0.909
x = 0.1 cm: electron share 0.198, ion 0.802
x = 0.2 cm: electron share 0.396, ion 0.604
x = 0.3 cm: electron share 0.687, ion 0.313
x = 0.4 cm: electron share 0.952, ion 0.048
x = 0.5 cm: electron share 1.000, ion -0.000
equal electron and ion currents at: 0.239 cm
time march, step 1000/last current at V: 0.99621
late/early current at V: 0.99999
late/early current at 1.03 V: 4.00
late/early current at 0.97 V: 0.233
recombination test coefficient: 0.05 /cm per unit ion current
  net multiplication: 11.0000
  ionizations per emitted electron: 10.432
  voltage: 125.68 V
ion influx share 0.2: multiplication 8.8000
  voltage: 102.24 V
gamma 0.05: ion share 0.9524, M 21.0
gamma 0.2: ion share 0.8333, M 6.0
energy gain per emitted electron: 476 eV
energy per ion pair (rough): 26.0 eV
assumed returning share of glow ions: 0.5
with glow ions, layer ionization cost set low: voltage 97.4 V, M 8.10
  ions entering per emitted electron: 2.90
  influx share of current: 0.263
ionization energy (rough): 15.8 eV
distance to gain it: 0.0351 cm
ions made where E/p < 100 V/(cm Torr): 6.7 %
ion stopping length (assumed): 0.0030 cm
ion speed at cathode: 1467 m/s
chosen current density: 11.0 uA/cm2
space-charge estimate: 13.3 uA/cm2
gas conductivity (rough): 0.018 W/(m K)
gas heating, upper estimate: 3.6 K
success
```
